# Skewed Gaussian implant profiles and the sign of their tails: test program

```python
"""
Result under test: the third-order Gram-Charlier implant profile
    C(x) = (dose/sigma) * phi(z) * (1 + gamma/6*(z^3 - 3z)),  z = (x - Rp)/sigma
is negative in one far tail for every nonzero skewness gamma:
the shallow tail for gamma > 0, the deep tail for gamma < 0.
x: depth, Rp: mean range, sigma: standard deviation of range,
phi: standard normal density. Lengths in nm, concentrations in cm^-3.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm, halfnorm

NM_TO_CM = 1e-7


def shape(z, gamma):
    return norm.pdf(z) * (1 + gamma / 6 * (z**3 - 3 * z))


def tail_edge(gamma):
    """Edge of the negative far tail, for 0 < |gamma| <= 3."""
    return -2 * np.sign(gamma) * np.cosh(np.arccosh(3 / abs(gamma)) / 3)


def lobe_position(gamma):
    """Position of the extremum in the negative far tail."""
    a = abs(gamma) / 6
    roots = np.roots([a, 0, -6 * a, 1, 3 * a])
    real = roots[np.abs(roots.imag) < 1e-9].real
    return np.sign(gamma) * real.min()


def cumulative(z, gamma):
    return norm.cdf(z) - gamma / 6 * (z**2 - 1) * norm.pdf(z)


def profile(x, dose, mean, width, gamma):
    return dose / (width * NM_TO_CM) * shape((x - mean) / width, gamma)


# Independent definition: Gaussian minus gamma/6 times its third derivative
zs, gs = sp.symbols("z gamma", real=True)
gauss = sp.exp(-zs**2 / 2) / sp.sqrt(2 * sp.pi)
from_derivative = sp.lambdify((zs, gs), gauss - gs / 6 * sp.diff(gauss, zs, 3), "numpy")
grid = np.linspace(-6, 6, 241)
assert np.allclose(from_derivative(grid, -0.6), shape(grid, -0.6), rtol=1e-10, atol=1e-15)

# Moments by quadrature
gamma = -0.6
moments = [quad(lambda z: z**n * from_derivative(z, gamma), -12, 12,
                epsabs=1e-11, limit=200)[0] for n in range(5)]
assert np.allclose(moments, [1, 0, 1, gamma, 3], atol=1e-8)

# Tail edge: root search on the derivative definition, both signs of skewness
for g in (1e-3, -0.01, 0.1, -0.6, 1.0, -2.5):
    side = -np.sign(g)
    found = brentq(lambda w: from_derivative(side * w, g) * np.exp(w * w / 2), 3**0.5, 30)
    assert abs(side * found - tail_edge(g)) < 1e-8
    assert from_derivative(side * (found + 1), g) < 0
    assert from_derivative(-side * (found + 1), g) > 0
small = 0.01
edge_small_approx = (6 / small)**(1 / 3) + (small / 6)**(1 / 3)
assert abs(edge_small_approx + tail_edge(small)) < 1e-4

# Large skewness: three edges and an interior negative band
large = 4.0
edges = np.sort(-2 * np.cos((np.arccos(3 / large) + 2 * np.pi * np.arange(3)) / 3))
scan = np.linspace(-5, 5, 100001)
sign_scan = from_derivative(scan, large) > 0
changes = scan[1:][sign_scan[1:] != sign_scan[:-1]]
assert len(changes) == 3 and np.allclose(changes, edges, atol=2e-4)
assert from_derivative(1.0, large) < 0
scan_mid = np.linspace(-1.9, 5, 20001)
assert from_derivative(scan_mid, 2.95).min() > 0
assert abs(from_derivative(1.0, 3.0)) < 1e-14

# Negative-lobe extremum: direct minimization
for g in (-0.1, -0.6, 1.0):
    start = abs(tail_edge(g))
    side = -np.sign(g)
    scale = abs(shape(lobe_position(g), g))
    opt = minimize_scalar(lambda w: from_derivative(side * w, g) / scale,
                          bounds=(start, start + 2), method="bounded",
                          options={"xatol": 1e-9})
    assert abs(side * opt.x - lobe_position(g)) < 1e-5

# Worked example, round parameters
dose, mean, width, background = 1e14, 200.0, 60.0, 1e15
z_edge, z_lobe = tail_edge(gamma), lobe_position(gamma)
x_edge, x_lobe = mean + width * z_edge, mean + width * z_lobe
c_lobe = profile(x_lobe, dose, mean, width, gamma)
negative_fraction = 1 - cumulative(z_edge, gamma)
direct_fraction = quad(lambda z: from_derivative(z, gamma), z_edge, 12, epsabs=1e-13)[0]
assert abs(negative_fraction - direct_fraction) < 1e-10 and direct_fraction < 0
surface = mean / width
above_surface = cumulative(-surface, gamma)
assert abs(above_surface - quad(lambda z: from_derivative(z, gamma), -12, -surface,
                                epsabs=1e-13)[0]) < 1e-10

# Positive skewness: threshold for negative values inside the wafer
for r in (2.0, 2.5, surface):
    threshold = 6 / (r**3 - 3 * r)
    inside = np.linspace(-r, 6, 40001)
    assert from_derivative(inside, 0.98 * threshold).min() > 0
    assert from_derivative(inside, 1.02 * threshold).min() < 0
surface_threshold = 6 / (surface**3 - 3 * surface)


# Constant-coefficient diffusion in an infinite medium
def diffused_parameters(length):
    new_width = np.hypot(width, length)
    return new_width, gamma * (width / new_width)**3


step = 0.5
source_x = np.arange(-700, 1100 + step, step)
source = profile(source_x, dose, mean, width, gamma)
ted_length = 30.0
ted_width, ted_gamma = diffused_parameters(ted_length)
for x in (50, 200, 350, 410, 450, 500):
    convolved = np.sum(source * norm.pdf(x - source_x, scale=ted_length)) * step
    formula = profile(x, dose, mean, ted_width, ted_gamma)
    assert abs(convolved - formula) < 1e-7 * abs(formula) + 1e5
ted_edge = mean + ted_width * tail_edge(ted_gamma)
ted_lobe = profile(mean + ted_width * lobe_position(ted_gamma),
                   dose, mean, ted_width, ted_gamma)
assert ted_lobe < 0

# Positive alternative: two half-Gaussians joined at the mode
root2pi = np.sqrt(2 / np.pi)
d_limit = 1 / np.sqrt(1 - 2 / np.pi)
d_scaled = brentq(lambda d: root2pi * d * (1 - (2 - 6 / np.pi) * d * d) - gamma,
                  -d_limit, d_limit)
product = 1 - (1 - 2 / np.pi) * d_scaled**2
width_sum = np.sqrt(d_scaled**2 + 4 * product)
width_shallow = width * (width_sum - d_scaled) / 2
width_deep = width * (width_sum + d_scaled) / 2
mode = mean - root2pi * width * d_scaled


def joined(x):
    local_width = np.where(x < mode, width_shallow, width_deep)
    height = 2 * dose / (np.sqrt(2 * np.pi) * (width_shallow + width_deep) * NM_TO_CM)
    return height * np.exp(-(x - mode)**2 / (2 * local_width**2))


def joined_moment(n):
    def integrand(x):
        return ((x - mean) / width)**n * joined(x) * NM_TO_CM / dose
    return (quad(integrand, mode - 12 * width_shallow, mode, epsabs=1e-11)[0]
            + quad(integrand, mode, mode + 12 * width_deep, epsabs=1e-11)[0])


joined_moments = [joined_moment(n) for n in range(4)]
assert np.allclose(joined_moments, [1, 0, 1, gamma], atol=1e-7)
skew_limit = root2pi * d_limit * (1 - (2 - 6 / np.pi) * d_limit**2)
assert abs(skew_limit - float(halfnorm.stats(moments="s"))) < 1e-8
assert abs(gamma) < skew_limit

# Junction depths
junction_gauss = brentq(lambda x: profile(x, dose, mean, width, 0) - background, mean, 800)
junction_gc = brentq(lambda x: profile(x, dose, mean, width, gamma) - background, mean, x_edge)
junction_joined = brentq(lambda x: joined(x) - background, mode, 800)


def lobe_concentration(g):
    return dose / (width * NM_TO_CM) * shape(lobe_position(g), g)


gamma_background = -brentq(lambda g: lobe_concentration(-g) + background, 0.02, 0.6)

# Neglected effects, rough inputs
channel_fraction, channel_length = 0.02, 50.0
deep = np.arange(mean, 900, 0.05)
with_tail = ((1 - channel_fraction) * profile(deep, dose, mean, width, gamma)
             + channel_fraction * dose / (channel_length * NM_TO_CM)
             * np.exp(-(deep - mean) / channel_length))
negative_depths = deep[with_tail < 0]
assert len(negative_depths) > 0 and with_tail[-1] > 0
temperature, anneal_time, prefactor, activation = 1273.15, 10.0, 0.76, 3.46
k_ev = constants.k / constants.e
diffusivity = prefactor * np.exp(-activation / (k_ev * temperature))
equilibrium_length = np.sqrt(2 * diffusivity * anneal_time) / NM_TO_CM
eq_width, eq_gamma = diffused_parameters(equilibrium_length)
eq_edge = mean + eq_width * tail_edge(eq_gamma)
intrinsic = 1e19
peak = profile(np.arange(0, 400, 0.05), dose, mean, width, gamma).max()
half_ratio = peak / (2 * intrinsic)
hole_factor = half_ratio + np.sqrt(half_ratio**2 + 1)

print(f"Input dose: {dose:.1e} cm^-2; background donors: {background:.1e} cm^-3")
print(f"Input mean range: {mean:.0f} nm; width: {width:.0f} nm; skewness: {gamma:.2f}")
print("Standardized moments 0 to 4 by quadrature:", " ".join(f"{m + 0.0:.4f}" for m in moments))
print(f"Negative-tail edge: z = {z_edge:.4f}, depth = {x_edge:.1f} nm")
print(f"Lowest point: z = {z_lobe:.4f}, depth = {x_lobe:.1f} nm")
print(f"Lowest concentration: {c_lobe:.3e} cm^-3")
print(f"False donors / background at lowest point: {-c_lobe / background:.1f}")
print(f"Peak Gram-Charlier concentration: {peak:.3e} cm^-3")
print(f"Integrated negative fraction: {negative_fraction:.3e}")
print(f"Integrated negative dose: {dose * negative_fraction:.3e} cm^-2")
print("Scan at the same dose and width (skewness, edge z, lowest cm^-3):")
for g in (-0.01, -0.1, -0.3, -0.6, -1.0):
    print(f"  {g:.2f}  {tail_edge(g):.4f}  {lobe_concentration(g):.3e}")
print(f"Small-skewness estimate of |edge z| at |skewness| 0.01: {edge_small_approx:.4f}")
print(f"Skewness where lobe depth equals background: {gamma_background:.4f}")
print("Edges z for skewness +4:", " ".join(f"{e:.4f}" for e in edges))
print(f"Mean range / width: {surface:.4f}")
print(f"Positive-skewness threshold inside wafer: {surface_threshold:.4f}")
print(f"Joined-profile mode: {mode:.2f} nm")
print(f"Joined-profile shallow, deep widths: {width_shallow:.2f}, {width_deep:.2f} nm")
print(f"Joined-profile limiting |skewness|: {skew_limit:.4f}")
print(f"Junction depth, Gaussian: {junction_gauss:.1f} nm")
print(f"Junction depth, Gram-Charlier: {junction_gc:.1f} nm")
print(f"Junction depth, joined half-Gaussians: {junction_joined:.1f} nm")
print(f"Joined concentration at Gram-Charlier lowest point: {float(joined(x_lobe)):.3e} cm^-3")
print(f"Gram-Charlier dose fraction above surface: {above_surface:.3e}")
print(f"Rough channelled fraction, decay length: {channel_fraction:.2f}, {channel_length:.0f} nm")
print(f"Negative band with channelling: {negative_depths[0]:.1f} to {negative_depths[-1]:.1f} nm")
print(f"Lowest concentration with channelling: {with_tail.min():.3e} cm^-3")
print(f"Rough anneal: {temperature:.2f} K, {anneal_time:.0f} s")
print(f"Rough diffusivity inputs: {prefactor:.2f} cm^2/s, {activation:.2f} eV")
print(f"Equilibrium diffusivity: {diffusivity:.3e} cm^2/s")
print(f"Equilibrium diffusion length sqrt(2Dt): {equilibrium_length:.2f} nm")
print(f"Negative-tail edge after equilibrium diffusion: {eq_edge:.1f} nm")
print(f"Rough transient-enhanced diffusion length: {ted_length:.0f} nm")
print(f"Width, skewness after enhanced diffusion: {ted_width:.2f} nm, {ted_gamma:.4f}")
print(f"Negative-tail edge after enhanced diffusion: {ted_edge:.1f} nm")
print(f"Lowest concentration after enhanced diffusion: {ted_lobe:.3e} cm^-3")
print(f"Rough intrinsic carrier density at anneal: {intrinsic:.1e} cm^-3")
print(f"Peak hole density / intrinsic (rough diffusivity factor): {hole_factor:.2f}")
print("no test failed")
```

Running it gives:

```
Input dose: 1.0e+14 cm^-2; background donors: 1.0e+15 cm^-3
Input mean range: 200 nm; width: 60 nm; skewness: -0.60
Standardized moments 0 to 4 by quadrature: 1.0000 -0.0000 1.0000 -0.6000 3.0000
Negative-tail edge: z = 2.6129, depth = 356.8 nm
Lowest point: z = 3.0000, depth = 380.0 nm
Lowest concentration: -5.909e+16 cm^-3
False donors / background at lowest point: 59.1
Peak Gram-Charlier concentration: 6.918e+18 cm^-3
Integrated negative fraction: -3.165e-03
Integrated negative dose: -3.165e+11 cm^-2
Scan at the same dose and width (skewness, edge z, lowest cm^-3):
  -0.01  8.5529  -1.355e+01
  -0.10  4.1700  -8.311e+13
  -0.30  3.0809  -9.351e+15
  -0.60  2.6129  -5.909e+16
  -1.00  2.3553  -1.661e+17
Small-skewness estimate of |edge z| at |skewness| 0.01: 8.5529
Skewness where lobe depth equals background: -0.1641
Edges z for skewness +4: -1.9422 0.5579 1.3844
Mean range / width: 3.3333
Positive-skewness threshold inside wafer: 0.2219
Joined-profile mode: 238.19 nm
Joined-profile shallow, deep widths: 81.73, 33.86 nm
Joined-profile limiting |skewness|: 0.9953
Junction depth, Gaussian: 451.7 nm
Junction depth, Gram-Charlier: 356.6 nm
Junction depth, joined half-Gaussians: 380.6 nm
Joined concentration at Gram-Charlier lowest point: 1.073e+15 cm^-3
Gram-Charlier dose fraction above surface: 1.988e-03
Rough channelled fraction, decay length: 0.02, 50 nm
Negative band with channelling: 359.7 to 469.4 nm
Lowest concentration with channelling: -4.717e+16 cm^-3
Rough anneal: 1273.15 K, 10 s
Rough diffusivity inputs: 0.76 cm^2/s, 3.46 eV
Equilibrium diffusivity: 1.529e-14 cm^2/s
Equilibrium diffusion length sqrt(2Dt): 5.53 nm
Negative-tail edge after equilibrium diffusion: 357.9 nm
Rough transient-enhanced diffusion length: 30 nm
Width, skewness after enhanced diffusion: 67.08 nm, -0.4293
Negative-tail edge after enhanced diffusion: 389.2 nm
Lowest concentration after enhanced diffusion: -2.343e+16 cm^-3
Rough intrinsic carrier density at anneal: 1.0e+19 cm^-3
Peak hole density / intrinsic (rough diffusivity factor): 1.40
no test failed
```
